\section*{Heating of an isolated electron-hole plasma by vertical radiative recombination}

\section{The entry that has to be chosen}

A rate-equation calculation for hot carriers follows two quantities, the pair density $N$ and the kinetic energy density $U$. Each recombination channel needs one entry in each equation. For radiative recombination the density entry is the event rate $R$. The energy entry is $R$ times the mean kinetic energy that a recombining pair takes away, and here a decision is needed. Should the code subtract the average energy of a pair in the plasma, or something else?

The choice has consequences. In three dimensions with parabolic bands the average pair has kinetic energy $3T$. Subtracting $3T$ per event leaves the temperature unchanged. Subtracting $\tfrac32T$, which is the correct entry for vertical transitions under the conditions below, doubles the temperature of an isolated plasma by the time its density has fallen to one quarter.

I use atomic units in the algebra and measure $T$ as an energy. Kinetic energies are counted from the band edges. The gap energy leaves with the photon, and the gap is held fixed, so neither enters the kinetic balance.

\section{First case: one dimension, equal masses}

Let both bands have mass $m$, and let $k$ label a conduction state and the valence state vertically below it. In a nondegenerate plasma the occupations are Maxwellian,
\begin{equation}
 f_e=z_e e^{-k^2/2mT},\qquad f_h=z_h e^{-k^2/2mT},\qquad z_e,z_h\ll1 .
\end{equation}
Here $f_h$ is the probability that the valence state is empty. The photon momentum is neglected for now, so an electron at $k$ can recombine if the valence state at the same $k$ is empty. If the rate for that event is a constant $A_0$, the recombining pairs are distributed as
\begin{equation}
 f_ef_h=z_ez_h e^{-k^2/mT}.
\end{equation}
The product is narrower than either factor. With $a=1/(mT)$,
\begin{equation}
 \int_{-\infty}^{\infty}e^{-ak^2}dk=\sqrt{\frac{\pi}{a}},\qquad
 \langle k^2\rangle=-\frac{d}{da}\ln\sqrt{\frac{\pi}{a}}=\frac1{2a}=\frac{mT}{2}.
\end{equation}
The pair energy is $k^2/2m+k^2/2m=k^2/m$, so its mean over events is $T/2$. An average electron and an average hole have $T/2$ each, together $T$. Recombination thus removes half the average pair energy.

The energy density is $U=NT$. When the density changes by $dN<0$,
\begin{equation}
 d(NT)=\tfrac12T\,dN
 \;\Rightarrow\; N\,dT=-\tfrac12T\,dN
 \;\Rightarrow\; T\propto N^{-1/2}.
\end{equation}
The temperature rises although energy is being lost, because the number of carriers that share the energy falls faster: $U=NT\propto N^{1/2}$.

\section{Any masses, any dimension}

\subsection{Assumptions}

The plasma has one isotropic parabolic electron band and one such hole band, with masses $m_e$ and $m_h$, and equal densities $N$. Carrier collisions are fast enough to keep both species Maxwellian at a common $T$. No energy passes to the lattice, and the photons escape without being reabsorbed. Define
\begin{equation}
 M=m_e+m_h,\qquad \frac1\mu=\frac1{m_e}+\frac1{m_h},\qquad \mu=\frac{m_em_h}{M}.
\end{equation}
A constant matrix element does not by itself make $A_0$ constant, since the spontaneous rate also contains the photon frequency. That factor is nearly constant when $T$ is much smaller than the gap $E_g$; its effect is worked out below.

\subsection{Energy per event}

The product of occupations is now
\begin{equation}
 f_ef_h=z_ez_h\exp\!\left[-\frac{k^2}{2T}\left(\frac1{m_e}+\frac1{m_h}\right)\right]
 =z_ez_he^{-k^2/2\mu T}.
\end{equation}
In $d$ dimensions $\int e^{-ak^2}d^dk=(\pi/a)^{d/2}$, and therefore $\langle k^2\rangle=d/(2a)$. Setting $a=1/(2\mu T)$ gives $\langle k^2\rangle=d\mu T$. The mean removed energies are
\begin{align}
 \bar\varepsilon_e&=\frac{d\mu T}{2m_e}=\frac d2T\,\frac{m_h}{M},\\
 \bar\varepsilon_h&=\frac{d\mu T}{2m_h}=\frac d2T\,\frac{m_e}{M},\\
 \bar\varepsilon&=\bar\varepsilon_e+\bar\varepsilon_h=\frac d2T .
\end{align}
The masses decide how the loss is shared, but they cancel from the sum.

\subsection{Why one half}

For an electron of momentum $\mathbf p_e$ and a hole of momentum $\mathbf p_h$, set $\mathbf P=\mathbf p_e+\mathbf p_h$ and $\mathbf p=(m_h\mathbf p_e-m_e\mathbf p_h)/M$. Then $\mathbf p_e=m_e\mathbf P/M+\mathbf p$ and $\mathbf p_h=m_h\mathbf P/M-\mathbf p$. On squaring, the cross terms $\pm\mathbf P\cdot\mathbf p/M$ cancel:
\begin{equation}
 \frac{p_e^2}{2m_e}+\frac{p_h^2}{2m_h}=\frac{P^2}{2M}+\frac{p^2}{2\mu}.
\end{equation}
In the plasma each term averages to $\tfrac d2T$. The hole momentum is minus the wavevector of the empty valence state, so a vertical transition has $\mathbf P=0$. The removed pair carries thermal relative energy and no centre-of-mass energy. The missing $\tfrac d2T$ stays behind and heats the remaining carriers.

A photon momentum $\mathbf q$ is a test of this picture. The valence state is then at $\mathbf k-\mathbf q$, and completing the square gives
\begin{equation}
 \frac{k^2}{2m_e}+\frac{|\mathbf k-\mathbf q|^2}{2m_h}
 =\frac{1}{2\mu}\left|\mathbf k-\frac{\mu}{m_h}\mathbf q\right|^2+\frac{q^2}{2M}.
\end{equation}
The remainder is $\frac{q^2}{2m_h}(1-\frac{\mu}{m_h})=\frac{q^2}{2m_h}\frac{m_h}{M}$, as written. The pair has $\mathbf P=\mathbf q$, and the removed energy grows by just the corresponding centre-of-mass energy.

\subsection{The balance}

Each carrier has mean energy $\tfrac d2T$, so $U=dNT$, with $d$ here the dimension. Then
\begin{equation}
 d\,(N\,\delta T+T\,\delta N)=\frac d2T\,\delta N
 \;\Rightarrow\;\frac{\delta T}{T}=-\frac12\frac{\delta N}{N},
\end{equation}
and integration from the initial values gives
\begin{equation}
 \boxed{T=T_0\left(\frac N{N_0}\right)^{-1/2}},\qquad
 \frac U{U_0}=\left(\frac N{N_0}\right)^{1/2}.
\end{equation}

For a general mean removed energy $\bar\varepsilon$ the same balance reads
\begin{equation}
 \frac{d\ln T}{d\ln N}=\frac{\bar\varepsilon}{dT}-1, \label{eq:slope}
\end{equation}
where the $d$ in the denominator on the right is the dimension. If $\bar\varepsilon=dT$, the slope is zero. A channel that takes carriers of average energy therefore does not heat the plasma, which identifies the momentum selection as the cause of the heating.

These statements were tested by evolving Fermi-Dirac occupations through the number and energy balances, without using the power law. The runs covered $d=1,2,3$, the mass pairs $(0.1,0.5)$ and $(0.3,0.3)$, final densities of $0.25$ and $0.1$ of the initial one, and an initial electron fugacity of $10^{-7}$. The largest relative deviation from the temperature law was $2.6\times10^{-8}$. With average-energy removal in three dimensions, a plasma started at 300 K was still at 300.000 K at one quarter of its density.

\section{How long it takes}

Each spin state in the conduction band has one partner in the valence band, so
\begin{equation}
 R=2A_0\int\!\frac{d^dk}{(2\pi)^d}f_ef_h
 =2A_0z_ez_h\left(\frac{\mu T}{2\pi}\right)^{d/2}.
\end{equation}
The densities fix the fugacities:
\begin{equation}
 N=2z_i\left(\frac{m_iT}{2\pi}\right)^{d/2}
 \;\Rightarrow\; z_i=\frac N2\left(\frac{2\pi}{m_iT}\right)^{d/2},\qquad i=e,h.
\end{equation}
Substitution, with $\mu/(m_em_h)=1/M$, gives
\begin{equation}
 R=BN^2,\qquad B=\frac{A_0}{2}\left(\frac{2\pi}{MT}\right)^{d/2}.
\end{equation}
The total mass appears because $B$ measures how often a pair has $\mathbf P=0$. A hotter plasma has a broader distribution of $\mathbf P$ and recombines more slowly.

Let $n=N/N_0$. Along the heating law $B=B_0(T/T_0)^{-d/2}=B_0n^{d/4}$, so
\begin{equation}
 \frac{dn}{dt}=-B_0N_0\,n^{2+d/4}.
\end{equation}
Separating the variables and integrating from $n=1$ at $t=0$,
\begin{equation}
 n^{-(1+d/4)}=1+\left(1+\frac d4\right)B_0N_0t .
\end{equation}
In three dimensions $T/T_0=n^{-1/2}$ then becomes
\begin{equation}
 T=T_0\left[1+\tfrac74B_0N_0t\right]^{2/7}.
\end{equation}
At short times this gives $T\simeq T_0(1+\tfrac12B_0N_0t)$, the rate expected from the balance. The evolution runs described above agreed with the time law to a relative $2.3\times10^{-8}$.

The plasma also moves away from degeneracy. In three dimensions $z_i\propto NT^{-3/2}\propto N^{7/4}$, so a plasma that starts nondegenerate remains so.

\section{A numerical case}

I take $m_e=0.1$, $m_h=0.5$, $E_g=1.5$ eV, dielectric constant $\epsilon=12$ and $A_0=2\times10^9$ s$^{-1}$. The initial state is $N_0=10^{16}$ cm$^{-3}$ at $T_0=300$ K, where the thermal energy is 0.02585 eV. These are round values, and the density falls to one quarter.

The average pair has $3\times0.02585=0.0776$ eV, while the removed pair has $0.0388$ eV. The electron supplies the fraction $m_h/M=5/6$ of this, $0.0323$ eV, and the hole $0.0065$ eV. At half density the temperature is $300\sqrt2=424$ K. At one quarter,
\begin{equation}
 T=300\times4^{1/2}=600\ \text{K},
\end{equation}
or 0.0517 eV, at a density of $2.5\times10^{15}$ cm$^{-3}$ ($2.5\times10^{-9}$ \AA$^{-3}$). The kinetic energy density has halved.

The initial coefficient is $B_0=1.715\times10^{-10}$ cm$^3$/s, hence $B_0N_0=1.715\times10^6$ s$^{-1}$ and
\begin{equation}
 t=\frac{4^{7/4}-1}{\tfrac74\times1.715\times10^6\ \text{s}^{-1}}=3.44\ \mu\text{s}.
\end{equation}
The electron fugacity falls from 0.0126 to 0.0011.

The unequal energy shares show why a common temperature had to be assumed. Suppose each species stayed Maxwellian but exchanged no energy with the other. At the first instant $d(\tfrac32NT_e)=\bar\varepsilon_e\,dN$, so
\begin{equation}
 \frac{d\ln T_e}{d\ln N}=\frac{m_h}{M}-1=-\frac{m_e}{M}=-\frac16,
\end{equation}
and likewise $-\tfrac56$ for the holes. The heavy holes would at first heat five times faster. Collisions between the species must remove this difference faster than recombination creates it.

\section{When the rate depends on energy}

\subsection{A power-law weight}

Let the event rate carry an extra factor $\varepsilon^r$, where $\varepsilon=k^2/2\mu$ is the pair energy. Since $d^dk\propto\varepsilon^{d/2-1}d\varepsilon$,
\begin{equation}
 \bar\varepsilon=\frac{\int_0^\infty\varepsilon^{d/2+r}e^{-\varepsilon/T}d\varepsilon}
 {\int_0^\infty\varepsilon^{d/2+r-1}e^{-\varepsilon/T}d\varepsilon}
 =\left(\frac d2+r\right)T,\qquad \frac d2+r>0 .
\end{equation}
The last step integrates the numerator by parts. Equation~\eqref{eq:slope} then gives the slope $-\tfrac12+r/d$. The exponent $-\tfrac12$ thus requires $r=0$: a negative $r$, which favours slow pairs, heats more. A positive $r$, which favours fast pairs, heats less, and for $r>d/2$ the plasma cools.

\subsection{The photon frequency}

For a constant momentum matrix element the rate contains one power of the photon energy, which gives the weight $1+\varepsilon/E_g$. In three dimensions $\langle\varepsilon\rangle=\tfrac32T$ and $\langle\varepsilon^2\rangle=\tfrac{15}4T^2$, so to first order in $T/E_g$
\begin{equation}
 \bar\varepsilon=\frac{\tfrac32T+\tfrac{15}4T^2/E_g}{1+\tfrac32T/E_g}
 \simeq\frac32T\left(1+\frac T{E_g}\right),\qquad
 \frac{d\ln T}{d\ln N}\simeq-\frac12+\frac T{2E_g}.
\end{equation}
Inserting $T=T_0n^{-1/2}$ in the small term and integrating from 1 to $n$ changes $\ln T$ by
\begin{equation}
 \frac{T_0}{2E_g}\int_1^n n'^{-3/2}dn'=-\frac{T_0}{E_g}\left(n^{-1/2}-1\right).
\end{equation}
For $n=\tfrac14$ this is $-0.02585/1.5=-0.017$, or about $-10$ K at 600 K. The full evolution gives 590.7 K, against 600.5 K with Fermi statistics alone.

\subsection{Coulomb attraction}

Attraction raises the probability that the electron and hole are found together. For an unscreened pair the emission rate is multiplied by
\begin{equation}
 S=\frac{x}{1-e^{-x}},\qquad x=2\pi\sqrt{\frac{E_b}{\varepsilon}},\qquad E_b=\frac{\mu}{2\epsilon^2},
\end{equation}
where $E_b$ is the exciton binding energy, here 0.0079 eV. For $\varepsilon\ll E_b$ the factor behaves as $\varepsilon^{-1/2}$. If that form held for all pairs, $r=-\tfrac12$ would give the slope $-\tfrac23$ and a final temperature of $300\times4^{2/3}=756$ K. The evolution with the full factor gives 728 K. Among the effects included in the evolution runs, this one raises the final temperature most. The estimate leaves out screening and bound excitons, and the second omission is not small. With $E_b\approx0.3T$ at the start, bound pairs in thermal equilibrium would supply roughly 40 to 50\% of the initial emission, a share that falls to about 20\% as the plasma heats, and raise the final temperature by more than another 100 K. Screening works the other way: the initial Debye length is only about four exciton radii, which cuts the binding energy by about 40\% and takes back roughly 20 K of that rise. The value 728 K therefore shows the direction of the effect, not its full size. The factor $S$ also makes the initial emission about four times faster, so the time of 3.44 $\mu$s belongs to the plasma without attraction.

\section{Other channels and corrections}

Traps that take average-energy pairs at a rate $\gamma$ per pair add to the density loss without heating. The radiative fraction of events is $\phi=BN/(BN+\gamma)$, and the mean removed energy is $\phi\,\tfrac32T+(1-\phi)3T$. Equation~\eqref{eq:slope} gives
\begin{equation}
 \frac{d\ln T}{d\ln N}=-\frac\phi2 .
\end{equation}
For a rough trap lifetime of 1 $\mu$s, $\gamma=10^6$ s$^{-1}$ and initially $\phi=1.715/2.715=0.63$. The fraction falls as the plasma thins and heats, and the final temperature is 398 K.

The following list keeps the initial state, $A_0$ and the final density fixed. The first entry has Fermi statistics only, the second and third each add one effect to it, and the last adds five.
\begin{itemize}
\item Fermi statistics alone: 600.5 K.
\item Nonparabolic electrons, with $\varepsilon_e(1+\alpha\varepsilon_e)=k^2/2m_e$ and $\alpha=(1-m_e)^2/E_g$: 588 K.
\item Auger recombination, with a rough coefficient of $10^{-30}$ cm$^6$/s and the gap energy returned to the carriers at each event: 601 K.
\item Frequency factor, Coulomb factor, nonparabolicity, traps and Auger recombination together: 518 K.
\end{itemize}
The last value, which inherits the limits of the Coulomb estimate, lies well above the 398 K found with traps alone. The factor $S$ exceeds one, so it speeds up radiative emission and reduces the share taken by traps, besides favouring slow pairs.

Two further corrections were left out of the list. The photon momentum adds $4.4\times10^{-5}$ eV to a removed energy of 0.0388 eV, about 0.1\%. The Coulomb correlation energy, in the Debye-H\"uckel approximation, is $-\kappa/\epsilon$ per pair with $\kappa^2=8\pi N/(\epsilon T)$. Its magnitude is 5.3\% of the initial kinetic energy. Its effect is larger than this share suggests. With $U=3NT-N\kappa/\epsilon$ in the balance, the initial slope moves from $-0.5$ to $-0.46$ if each removed pair carries $-\kappa/\epsilon$ away, and to $-0.41$ if it carries none. The final temperature drops by roughly 15 to 37 K, more than the frequency or nonparabolicity corrections.

\section{Opening the plasma to the lattice}

Let the carriers relax towards a lattice at $T_L$ in a time $\tau$. In three dimensions
\begin{equation}
 \frac{dT}{dt}=\frac12BNT-\frac{T-T_L}{\tau}.
\end{equation}
For $\tau\to\infty$ this returns the isolated law. For $BN\tau\ll1$ the density hardly changes during $\tau$, the two terms balance, and
\begin{equation}
 T-T_L\simeq\frac12BN\tau\,T_L .
\end{equation}
With a rough $\tau=1$ ps and $T_L=300$ K,
\begin{equation}
 T-T_L=\tfrac12(1.715\times10^6)(10^{-12})(300\ \text{K})=2.6\times10^{-4}\ \text{K}.
\end{equation}
Direct integration over 25 relaxation times from $T=T_L$ gives the same value. Lattice relaxation is $5.8\times10^5$ times faster than the initial recombination rate.

The parameters are of the order found in GaAs, which has an electron mass below 0.1, a heavy-hole mass of some tenths, a gap between one and two eV and a radiative coefficient of order $10^{-10}$ cm$^3$/s. Real valence bands are warped and include a light-hole branch, which the model omits. Trap lifetimes vary widely between samples, and energy relaxation can be slower than 1 ps when the emitted phonons are themselves hot. Isolation is the assumption that matters most here: for the numbers used, relaxation to the lattice turns a rise of 300 K into one of less than a millikelvin.

This settles the opening choice. For vertical emission at constant $A_0$ from a nondegenerate parabolic plasma in three dimensions, the energy entry is $\tfrac32T$ per event. Both conditions limit it in practice. For the parameters of the example, Coulomb attraction lowers the initial entry to about $1.05T$ with the factor $S$ alone and to roughly $0.4$ to $0.6T$ with bound pairs, while at $10^{18}$ cm$^{-3}$ and 300 K degeneracy raises it to about $1.9T$. If the lattice relaxes the carriers with $BN\tau\ll1$, replacing it by $3T$ shifts the temperature by the small offset above. If instead $\tau$ is much longer than the whole time over which the density falls, 3.44 $\mu$s in the example, the plasma is nearly isolated and the replacement removes nearly all of its heating, there 300 K. The main computed values are collected in the numerical output below.

\section*{Computed values}
\begin{verbatim}
INPUTS (round model values)
electron, hole mass: 0.1, 0.5 electron masses
gap: 1.5 eV; dielectric constant: 12.0
initial temperature: 300 K
initial density: 1.0e+16 cm^-3
final/initial density: 0.25
A0: 2.0e+09 s^-1
trap lifetime: 1.0e-06 s
Auger coefficient: 1.0e-30 cm^6/s
lattice relaxation time: 1.0e-12 s
IDEAL PLASMA
initial kT: 0.02585 eV
average pair energy 3kT: 0.07756 eV
removed pair energy: 0.03878 eV
  electron part: 0.03231 eV
  hole part: 0.00646 eV
initial B: 1.715e-10 cm^3/s
initial rate B0*N0: 1.715e+06 s^-1
temperature at half density: 424.3 K
final temperature, law: 600.0 K
final temperature, dilute run: 600.000 K
final kT: 0.05170 eV
final density: 2.50e+15 cm^-3
final density: 2.50e-09 A^-3
final/initial kinetic energy: 0.50000
elapsed time: 3.437 microseconds
electron fugacity, start: 0.01260
electron fugacity, end: 0.001114
average-energy removal, final T: 300.000 K
FINAL TEMPERATURE WITH NEGLECTED EFFECTS
Fermi statistics only: 600.5 K
+ photon frequency factor: 590.7 K
+ unscreened Coulomb factor: 728.4 K
+ nonparabolic electrons: 588.1 K
+ traps: 398.0 K
+ Auger: 601.1 K
+ all five together: 518.4 K
largest k-grid shift: 3.9e-10 K
OTHER NEGLECTED EFFECTS
exciton binding energy: 0.00787 eV
photon momentum energy: 4.40e-05 eV
correlation/kinetic energy: 5.28 %
heating offset with lattice: 2.57e-04 K
lattice rate / B0*N0: 5.83e+05
LARGEST RELATIVE ERRORS OF THE LAWS (dilute runs)
temperature: 2.6e-08
kinetic energy: 7.2e-09
time: 2.3e-08
\end{verbatim}
